# Thickness of the rinse film on a spinning wafer

## The viscous film

A liquid of kinematic viscosity $\nu$ is fed at the steady volume rate $Q$ to the centre of a flat horizontal wafer that turns at angular speed $\omega$. Where the film is smooth, thin and governed by viscosity, its thickness at radius $r$ is

$$
h_0(r)=\left(\frac{3\nu Q}{2\pi\omega^2r^2}\right)^{1/3}. \tag{1}
$$

Fast spinning alone does not guarantee this law. The condition is that

$$
\varepsilon=\frac{\omega^2h_0^4}{\nu^2} \tag{2}
$$

be small compared with one. It fails close to the feed, whatever the speed, and is met better and better towards the rim. The first correction for inertia is

$$
h=h_0\left[1+\frac{62}{315}\,\varepsilon+O(\varepsilon^2)\right]. \tag{3}
$$

The derivation uses cylindrical coordinates, with $z$ measured upward from the wafer. The outward speed is $u$ and the upward speed is $w$. The azimuthal speed of the liquid is written $\omega r+v$, so that $v$ is measured relative to the wafer beneath it and is negative where the liquid lags behind. The flow is steady and the same in all azimuthal directions. The density $\rho$ is constant, and no liquid is lost by evaporation.

Liquid moving round a circle of radius $r$ at speed $\omega r+v$ has the inward acceleration

$$
\frac{(\omega r+v)^2}{r}=\omega^2r+2\omega v+\frac{v^2}{r}.
$$

The radial acceleration is therefore $u\,\partial_ru+w\,\partial_zu$ minus this quantity. Newton's second law equates it to the pressure and viscous forces per unit mass. With the first two parts of the inward acceleration moved to the right-hand side, it reads

$$
u\frac{\partial u}{\partial r}+w\frac{\partial u}{\partial z}-\frac{v^2}{r}
=\omega^2r+2\omega v-\frac1\rho\frac{\partial p}{\partial r}
+\nu\frac{\partial^2u}{\partial z^2}. \tag{4}
$$

On the right, $\omega^2r$ is the centrifugal acceleration seen by an observer turning with the wafer, and $2\omega v$ is the radial Coriolis acceleration. Viscous terms with radial derivatives have been dropped. They are of size $\nu u/r^2$, whereas the term kept is of size $\nu u/h^2$, so their relative size is $(h/r)^2$.

The pressure term is also small. In the viscous limit, three things make the pressure in the film differ from that of the air: the weight of the liquid above, the curvature of the surface, and the viscous normal stress. The last is of size $\rho\nu u/r$. Its radial gradient, divided by $\rho$, is of size $\nu u/r^2$, again smaller than the main viscous term by $(h/r)^2$. Weight and surface tension bring in separate physical quantities, $g$ and $\gamma$, and have to be compared with $\omega^2r$ in numbers. That is done in the second half, where both prove negligible for the example. The pressure term is omitted from here on.

In the viscous limit the terms on the left of equation (4) and the Coriolis term are left out as well. What remains is a balance between centrifugal force and viscous friction,

$$
\nu\frac{\partial^2u}{\partial z^2}=-\omega^2r. \tag{5}
$$

Two boundary conditions are needed. The liquid does not slip on the wafer, so $u=0$ at $z=0$. The air is taken to exert no drag, so the shear stress vanishes at the surface. Because the surface slopes only slightly, this means $\partial_zu=0$ at $z=h$, with a relative error of order $(h/r)^2$.

At a given radius the right-hand side of equation (5) does not depend on $z$. One integration, with the constant chosen to make the slope vanish at $z=h$, gives

$$
\frac{\partial u}{\partial z}=\frac{\omega^2r}{\nu}(h-z).
$$

A second integration, starting from $u=0$ at the wafer, gives

$$
u=\frac{\omega^2r}{\nu}\left(hz-\frac{z^2}{2}\right). \tag{6}
$$

The profile is half a parabola, with its greatest speed at the free surface. The radial stress on the wafer is $\rho\nu\,\partial_zu$ at $z=0$, which equals $\rho\omega^2rh$. This is the centrifugal force on the column of liquid above a unit area, as it must be when the liquid's own acceleration is neglected and the wafer alone holds the column back.

The thickness follows from conservation of volume. In a steady state without evaporation, the same volume per unit time crosses every cylinder centred on the axis. The cylinder of radius $r$ has circumference $2\pi r$, and hence

$$
Q=2\pi r\int_0^hu\,dz
=\frac{2\pi\omega^2r^2}{\nu}\int_0^h\left(hz-\frac{z^2}{2}\right)dz.
$$

The integral is $h^3/2-h^3/6=h^3/3$, so that

$$
Q=\frac{2\pi\omega^2r^2h^3}{3\nu}. \tag{7}
$$

Solving for $h$ gives equation (1). The origin of each factor can be traced. The 3 comes from the parabolic profile. The $2\pi r$ is the circumference through which the liquid passes. The remaining $\omega^2r$ is the driving acceleration. The cube arises because a thicker film offers a larger cross-section, which supplies one power of $h$, and also moves faster, which supplies two.

The mean outward speed is the flow per unit circumference divided by the thickness,

$$
\bar u=\frac{Q}{2\pi rh_0}=\frac{\omega^2rh_0^2}{3\nu}, \tag{8}
$$

and the surface speed from equation (6) is $\omega^2rh_0^2/(2\nu)$, or $3\bar u/2$. Since $h_0$ varies as $r^{-2/3}$, the mean speed varies as $r^{-1/3}$. The liquid slows down as it moves outward, although the centrifugal acceleration increases. The thinning of the film, which brings the liquid closer to the wafer, more than makes up for the stronger drive.

Within the law, doubling the spin speed at fixed feed, viscosity and radius multiplies the thickness by $2^{-2/3}=0.630$. Doubling the feed, with the other three quantities fixed, multiplies it by $2^{1/3}=1.260$. The radial stress on the wafer, $\rho\omega^2rh_0$, varies as $\omega^{4/3}Q^{1/3}r^{1/3}$. In this model a change of spin speed therefore acts on this stress much more strongly than the same relative change of feed.

Take a rinse of a 300 mm wafer at 1000 rpm with water fed at 1.0 L/min. The angular speed is 104.7 rad/s, and the viscosity is taken as a rough room-temperature value, $1.0\ \mathrm{mm^2/s}$. At $r=100$ mm, with all quantities converted to SI units, equation (1) gives

$$
h_0=\left[\frac{3(1.0\times10^{-6})(1.667\times10^{-5})}
{2\pi(104.7)^2(0.100)^2}\right]^{1/3}\mathrm{m}
=4.17\times10^{-5}\ \mathrm{m}=41.7\ \mathrm{\mu m}.
$$

The factor $r^{-2/3}$ then gives 66.2 µm at 50 mm and 31.8 µm at the rim, 150 mm from the centre. The mean outward speeds at the three radii are 0.80, 0.64 and 0.56 m/s, in order of increasing radius.

These thicknesses were also found without the parabola. The film was divided into 200 layers, the friction between neighbouring layers was balanced against the centrifugal force on each, and the thickness was adjusted until the film carried 1.0 L/min. At all three radii the result agreed with equation (1) to within 0.002 % of $h_0$. This tests the integration and the factor 3. It does not test the neglect of inertia, which both calculations share.

To judge that neglect, let

$$
U=\frac{\omega^2rh_0^2}{\nu},\qquad \eta=\frac{z}{h_0},\qquad
F(\eta)=\eta-\frac{\eta^2}{2}. \tag{9}
$$

The viscous profile is then $u_0=UF$. The convective acceleration $u\,\partial_ru$ is of size $U^2/r$. Compared with the centrifugal acceleration it is

$$
\frac{U^2/r}{\omega^2r}=\frac{\omega^4r^2h_0^4/\nu^2}{\omega^2r^2}
=\frac{\omega^2h_0^4}{\nu^2}=\varepsilon .
$$

This is the origin of equation (2). There is also a physical reading in terms of two times. Momentum diffuses across the film in a time of about $h_0^2/\nu$, while the liquid takes a time of about $r/\bar u$ to travel a distance comparable with the radius. By equation (8), the ratio of the first to the second is

$$
\frac{h_0^2/\nu}{r/\bar u}=\frac{h_0^2}{\nu r}\,\frac{\omega^2rh_0^2}{3\nu}
=\frac{\varepsilon}{3}. \tag{10}
$$

When $\varepsilon$ is small, friction has ample time to set up the local profile before the radius changes appreciably.

Inserting equation (1) in equation (2) shows how the condition depends on the settings:

$$
\varepsilon=\left(\frac{3Q}{2\pi}\right)^{4/3}
\nu^{-2/3}\omega^{-2/3}r^{-8/3}. \tag{11}
$$

Radius matters most. Faster spinning helps, but weakly: doubling $\omega$ at fixed $Q$, $\nu$ and $r$ lowers $\varepsilon$ by the factor 0.630. A larger feed makes matters worse. For the example, at 100 mm,

$$
\varepsilon=\frac{(104.7)^2(4.17\times10^{-5})^4}{(1.0\times10^{-6})^2}=0.033.
$$

At 50 mm it is 0.21 and at the rim 0.011. It reaches one at a radius of 27.9 mm. Inside that circle the viscous law has no justification, and its divergence as $r\to0$ is not a property of the real film. The divergence as $\omega\to0$ is likewise outside the law's range, since $\varepsilon$ grows without limit there and gravity can no longer be neglected.

## Inertia and the effects left out

The first half established the viscous film $h_0$ of equation (1) for feed $Q$, viscosity $\nu$ and angular speed $\omega$. Its outward speed is $u_0=UF(\eta)$, with $U=\omega^2rh_0^2/\nu$, $\eta=z/h_0$ and $F=\eta-\eta^2/2$. The speeds $u$, $w$ and $v$ are outward, upward and azimuthal relative to the wafer. Inertia is measured by $\varepsilon=\omega^2h_0^4/\nu^2$, which equals 0.21, 0.033 and 0.011 at 50, 100 and 150 mm in the example.

The correction needs the acceleration of liquid following the viscous flow, and for this the paths of the liquid must be known. The volume flow beneath height $z$ is

$$
2\pi r\int_0^zu_0\,dz'=2\pi rUh_0\int_0^{\eta}F\,d\eta'
=3Q\int_0^\eta F\,d\eta',
$$

because $2\pi rUh_0=2\pi\omega^2r^2h_0^3/\nu=3Q$ by equation (7). This flow depends on $\eta$ alone. The same volume therefore passes beneath the surface $\eta=\text{constant}$ at every radius, so no liquid crosses that surface. Liquid keeps its fractional height as it moves outward, and its rate of change is

$$
u_0\frac{\partial}{\partial r}+w_0\frac{\partial}{\partial z}
=u_0\left(\frac{\partial}{\partial r}\right)_{\eta}. \tag{12}
$$

Next comes the azimuthal lag. Without azimuthal forces, liquid moving outward would keep its angular momentum per unit mass, $r(\omega r+v)$. Viscous stress changes it. Dividing the angular-momentum balance by $r$ gives

$$
u\frac{\partial v}{\partial r}+w\frac{\partial v}{\partial z}
+\frac{uv}{r}+2\omega u=\nu\frac{\partial^2v}{\partial z^2}. \tag{13}
$$

The term $2\omega u$ comes from differentiating $\omega r^2$. The terms before it are smaller by a factor of order $v/(\omega r)$, which will turn out to be of order $\varepsilon$. At leading order, therefore, $\nu\,\partial_z^2v=2\omega UF$. Since $2\omega Uh_0^2/\nu=2\varepsilon\omega r$, the solution has the form

$$
v=2\varepsilon\omega r\,K(\eta),\qquad K''=F,\quad K(0)=0,\quad K'(1)=0.
$$

The conditions express no slip at the wafer and no stress at the surface. Two integrations give

$$
K'=\frac{\eta^2}{2}-\frac{\eta^3}{6}-\frac13,\qquad
K=\frac{\eta^3}{6}-\frac{\eta^4}{24}-\frac{\eta}{3}. \tag{14}
$$

At the surface $K(1)=-5/24$, so $v/(\omega r)=-(5/12)\varepsilon$. The liquid lags because the wafer must keep supplying angular momentum as the liquid moves outward. At 100 mm the surface lag is about 1.4 % of the wafer speed.

For the radial correction, let $h$ now be the true thickness. Write $u=(\omega^2rh^2/\nu)F(z/h)+u_1$, where the first term balances the centrifugal force and $u_1$ is of order $\varepsilon$. In terms that are already small, $h$ may be replaced by $h_0$. The term $v^2/r$ is of order $\varepsilon^2$ relative to $\omega^2r$ and drops out. Equation (4) then leaves

$$
\nu\frac{\partial^2u_1}{\partial z^2}
=u_0\left(\frac{\partial u_0}{\partial r}\right)_\eta-2\omega v.
$$

Because $U$ varies as $r^{-1/3}$, the first term on the right is $-U^2F^2/(3r)$. With $U^2/r=\varepsilon\omega^2r$ it becomes $-\varepsilon\omega^2rF^2/3$. The second term is $-4\varepsilon\omega^2rK$. Setting $u_1=\varepsilon UG(\eta)$ and using $\nu U/h_0^2=\omega^2r$ gives

$$
G''=-\frac{F^2}{3}-4K,\qquad G(0)=0,\quad G'(1)=0. \tag{15}
$$

Only the integral of $G$ is needed. Since $F''=-1$, two integrations by parts give

$$
\int_0^1G\,d\eta=-\int_0^1GF''\,d\eta
=\int_0^1G'F'\,d\eta=-\int_0^1G''F\,d\eta .
$$

The boundary terms vanish because $G(0)=F(0)=0$ and $G'(1)=F'(1)=0$. Hence

$$
\int_0^1G\,d\eta=\frac13\int_0^1F^3\,d\eta+4\int_0^1KF\,d\eta. \tag{16}
$$

Both integrals are short in terms of $s=1-\eta$, for which $F=(1-s^2)/2$. The first is

$$
\int_0^1F^3d\eta=\frac18\int_0^1(1-3s^2+3s^4-s^6)\,ds
=\frac18\cdot\frac{16}{35}=\frac{2}{35}.
$$

For the second, $F=K''$, and another integration by parts gives $\int KF\,d\eta=-\int K'^2d\eta$. The boundary terms vanish because $K(0)=K'(1)=0$. In terms of $s$, $K'=-(s/2-s^3/6)$, and so

$$
\int_0^1K'^2d\eta=\int_0^1\left(\frac{s^2}{4}-\frac{s^4}{6}+\frac{s^6}{36}\right)ds
=\frac1{12}-\frac1{30}+\frac1{252}=\frac{17}{315}.
$$

Equation (16) becomes $2/105-68/315=-62/315$. The total flow is then

$$
Q=\frac{2\pi\omega^2r^2h^3}{\nu}\left(\frac13-\frac{62}{315}\varepsilon\right)
=\frac{2\pi\omega^2r^2h^3}{3\nu}\left(1-\frac{62}{105}\varepsilon\right).
$$

At fixed $Q$ this requires $h^3=h_0^3[1+(62/105)\varepsilon]$ to first order. The cube root divides the small term by three and gives equation (3).

The two parts have opposite signs. Liquid that slows down on its way outward gives up momentum, which helps the flow and thins the film by the fraction $(2/105)\varepsilon$. The azimuthal lag weakens the centrifugal drive and thickens the film by $(68/315)\varepsilon$, which is about 11 times as much.

The expansion was compared with a numerical solution of equations (4), without the pressure term, and (13). The film was divided into stream tubes, each carrying a fixed share of the flow, and followed outward from the radius where $\varepsilon=1$. Runs with 40 and 80 tubes were extrapolated to fine division. From the thicknesses at $\varepsilon=0.04$ and $0.02$, the coefficient of $\varepsilon$ came out as 0.1967, against $62/315=0.1968$. With azimuthal motion relative to the wafer suppressed, it was $-0.0190$, in agreement with $-2/105$.

At 100 mm equation (3) raises the thickness from 41.7 to 42.0 µm, and the numerical solution also gives 42.0 µm. At 50 mm the viscous law gives 66.2 µm, the corrected law 69.0 µm and the numerical solution 69.6 µm. There the true correction within this model is 5.0 to 5.1 % of $h_0$, the last digit depending on how the flow is started, and the first-order term supplies 4.1 %. The first-order correction falls to 1 % at a radius of 85 mm.

The numerical solution also shows how soon the feed is forgotten. A second run started with a film 1.5 times as thick, its surface lagging by half the wafer speed. At 50 mm the two thicknesses differed by 0.03 %, and at 100 mm the difference was negligible. This agrees with equation (10), by which friction acts quickly compared with the outward travel once $\varepsilon$ is small. Both runs began as smooth outward flows, so they say nothing about splashing or the impact of the jet.

The neglected forces can now be sized. Since $h_0\propto r^{-2/3}$, the weight of the sloping film gives an outward acceleration $-g\,dh_0/dr=2gh_0/(3r)$. At 100 mm this is $2.5\times10^{-6}$ of $\omega^2r$. Surface tension $\gamma$ gives

$$
\frac{\gamma}{\rho}\frac{d}{dr}\left(\frac{d^2h_0}{dr^2}+\frac1r\frac{dh_0}{dr}\right)
=\frac{\gamma}{\rho}\frac{d}{dr}\left(\frac{4h_0}{9r^2}\right)
=-\frac{32\,\gamma h_0}{27\rho r^3},
$$

which is directed inward and, for 72 mN/m, amounts to $3\times10^{-9}$ of $\omega^2r$. Neither matters for the smooth film away from the rim.

Air drag matters more. The wafer flings air outward, and the air pulls the film's surface with a stress $\tau$. This adds $\tau z/(\rho\nu)$ to $u$ and $\tau h^2/(2\rho\nu)$ to the flow per unit circumference. Keeping the flow fixed while $h_0$ changes by a small amount $\delta h$ requires

$$
\frac{\omega^2rh_0^2}{\nu}\,\delta h+\frac{\tau h_0^2}{2\rho\nu}=0,
\qquad \frac{\delta h}{h_0}=-\frac{\tau}{2\rho\omega^2rh_0}. \tag{17}
$$

The stress was computed from the laminar air flow above a large rotating disc, with the film's own outward speed ignored. This gives a thinning of roughly 0.3 % at 100 mm and 0.4 % at the rim. The true effect should be noticeably smaller, especially at 100 mm, because the film's outward motion reduces the drag and because the air also holds back the film's rotation, which weakens the centrifugal drive.

At 45 % relative humidity the same air flow carries off an estimated 0.08 % of the feed. The loss itself barely changes the thickness. If neither wafer nor air supplied heat, however, the evaporation would cool the water by about 0.5 K at the rim, and the higher viscosity would thicken the film there by roughly 0.4 %. That this is similar in size to the thinning by air drag is an accident of the chosen numbers.

The largest neglected effect is probably the waviness of the surface. The Navier-Stokes equations were linearized for small ripples travelling outward on a film with the uniform thickness and parabolic profile found at 100 mm, with surface tension included and the Coriolis force left out. Some ripples grow. Among those examined, the one that grows fastest in time has a wavelength of about 1.2 mm, and its crests travel about 1.3 mm while it grows by a factor $e$. Growth with distance at a fixed frequency is similar, a factor $e$ in about 1.2 mm at a wavelength of about 1.3 mm. Over a few centimetres a small disturbance would thus outgrow the linear theory, which cannot say what amplitude it finally reaches.

An assumed amplitude gives a rough illustration of how waves can change the mean thickness. Let $h=\bar h(1+a\cos\theta)$, with $\theta$ the phase of the ripple, and suppose that equation (7) still holds locally. The average of $h^3$ is $\bar h^3(1+3a^2/2)$, since the odd powers of the cosine average to zero and its square averages to one half. For the same flow $\bar h=h_0(1+3a^2/2)^{-1/3}$. With $a=0.30$ the mean thickness is 4.1 % below $h_0$, while the local thickness ranges over 30 % either side of the mean. This local use of equation (7) is crude. Conservation of volume requires that, in a ripple travelling without change of shape, the local flow vary linearly with $h$ and not as $h^3$. Ripples this short are also affected by inertia. The figure is therefore an illustration and not a prediction of the size of the shift.

For the settings of the example, the estimate for the outer part of the wafer is a film some tens of micrometres thick. The assumption most likely to break there is that of a smooth surface, and how far waves would shift the mean thickness is not settled here. Errors in viscosity matter less than one might fear, because $h_0\propto\nu^{1/3}$: a 10 % error in $\nu$ changes the thickness by about 3 %. The law also presumes that water covers the whole surface. On a poorly wetted wafer the film can break up, and a mean thickness then no longer describes it. The jet region and the liquid leaving the rim need separate treatment. The values for the three radii and for the neglected effects are collected in the numerical output.

## Computed results

```
Feed rate 1.0 L/min; spin speed 1000 rpm = 104.7 rad/s
Wafer radius 150 mm; water viscosity 1.0 mm2/s (rough)
Water density 1000 kg/m3; surface tension 72 mN/m (rough)
r = 50 mm: viscous law h0 = 66.21 um, eps = 0.2108
   with first correction 68.96 um; marched 69.55 um
   marched thickness relative to h0: +5.05 %
   mean outward speed 0.801 m/s
r = 100 mm: viscous law h0 = 41.71 um, eps = 0.0332
   with first correction 41.98 um; marched 41.99 um
   marched thickness relative to h0: +0.67 %
   mean outward speed 0.636 m/s
r = 150 mm: viscous law h0 = 31.83 um, eps = 0.0113
   with first correction 31.90 um; marched 31.90 um
   marched thickness relative to h0: +0.22 %
   mean outward speed 0.556 m/s
Thickness factor, spin speed doubled: 0.630
Thickness factor, feed rate doubled: 1.260
Flux correction / eps: convective 2/105, Coriolis -68/315
Thickness coefficient: algebra 62/315 = 0.1968, marched 0.1967
Same without azimuthal motion: algebra -0.0190, marched -0.0190
Surface lag / (eps omega r): algebra -5/12 = -0.4167, marched at eps 0.02 -0.4192
Surface lag at 100 mm, marched: 1.40 % of wafer speed
Radius where eps = 1 (start of march): 27.9 mm
Radius where first correction is 1 %: 85.2 mm
Two inlets (thickness ratio 1.5), difference at 50 mm: 3.0e-02 %
   and at 100 mm: 7.1e-10 %
Air: viscosity 15 mm2/s, density 1.2 kg/m3 (rough)
Air Reynolds number omega R^2/nu_air at rim: 1.57e+05
Air drag, thickness change at 100 mm: -0.28 %
   and at 150 mm: -0.36 %
Relative humidity 45 %; evaporated share of feed 0.077 %
Evaporative cooling at rim, no heat supplied: 0.45 K
   thickness change through viscosity: +0.36 %
Gravity / centrifugal acceleration at 100 mm: 2.5e-06
Capillary / centrifugal acceleration at 100 mm: -3.2e-09
Fastest-growing ripple at 100 mm: wavelength 1.19 mm
   distance travelled per e-fold of growth: 1.30 mm
Assumed ripple amplitude 30 % of h: mean thickness -4.1 %
```
